# Equilibrium Width of a Dissociated Basal Dislocation: a program that tests the result

```python
# RESULT UNDER TEST: width d of a dissociated basal dislocation,
#   d = mu bp^2/(8 pi gamma) * (2-nu)/(1-nu) * (1 - 2 nu cos(2 beta)/(2-nu))
# mu: shear modulus, nu: Poisson ratio, gamma: stacking-fault energy per area,
# bp = a/sqrt(3): partial slip length, a: basal lattice constant,
# beta: angle between the total slip vector and the dislocation line.
# Axes: x glide direction, y basal-plane normal, z dislocation line.
# Working units: nm, GPa, mJ/m2; 1 mJ/m2 * nm = 1 pN; 1 MPa * nm = 1 mJ/m2.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import schur
from scipy.optimize import brentq, minimize_scalar

# Rough round parameters in the regime of 4H silicon carbide
a, mu, nu, gamma = 0.31, 190.0, 0.16, 15.0
c11, c12, c13, c33, c44 = 500.0, 110.0, 50.0, 550.0, 160.0
bp = a / np.sqrt(3)


def width_formula(beta, fault_energy):
    return (1000 * mu * bp**2 / (8 * np.pi * fault_energy) * (2 - nu) / (1 - nu)
            * (1 - 2 * nu * np.cos(2 * beta) / (2 - nu)))


def repulsion_constant(k_screw, k_edge, beta):
    """Force per unit length times distance, in pN, from the two line stiffnesses in GPa."""
    return 1000 * bp**2 / (4 * np.pi) * (
        (k_screw + k_edge) / 2 + (k_screw - k_edge) * np.cos(2 * beta))


# --- Partial slips built from the hexagonal lattice ---
a1 = a * np.array([1.0, 0.0])
a2 = a * np.array([0.5, np.sqrt(3) / 2])
first = (a1 + a2) / 3              # from a site to the adjacent hollow site
second = a1 - first                # completes the lattice translation
assert np.isclose(np.linalg.norm(first), bp)
assert np.isclose(np.linalg.norm(second), bp)
assert np.isclose(first @ second / bp**2, np.cos(np.pi / 3))


def partials(beta):
    """Rows are partials; columns are screw and edge components."""
    c, s = np.cos(beta), np.sin(beta)
    rotation = np.array([[c, -s], [s, c]])
    return np.array([rotation @ first, rotation @ second])


# --- Dislocation fields checked from their displacements ---
x, y = sp.symbols('x y', real=True)
m, n, b = sp.symbols('m n b', positive=True)
r2 = x**2 + y**2
ux = b / (2 * sp.pi) * (sp.atan(y / x) + x * y / (2 * (1 - n) * r2))
uy = -b / (2 * sp.pi) * ((1 - 2 * n) / (4 * (1 - n)) * sp.log(r2)
                         + (x**2 - y**2) / (4 * (1 - n) * r2))
uz = b / (2 * sp.pi) * sp.atan(y / x)
lam = 2 * m * n / (1 - 2 * n)
div = sp.diff(ux, x) + sp.diff(uy, y)
sxx = lam * div + 2 * m * sp.diff(ux, x)
syy = lam * div + 2 * m * sp.diff(uy, y)
sxy = m * (sp.diff(ux, y) + sp.diff(uy, x))
sxz, syz = m * sp.diff(uz, x), m * sp.diff(uz, y)
for balance in (sp.diff(sxx, x) + sp.diff(sxy, y),
                sp.diff(sxy, x) + sp.diff(syy, y),
                sp.diff(sxz, x) + sp.diff(syz, y)):
    assert sp.simplify(balance) == 0
assert sp.simplify(syy.subs(y, 0)) == 0

theta = (np.arange(400) + 0.5) * 2 * np.pi / 400
cx, cy = np.cos(theta), np.sin(theta)


def on_circle(expression):
    value = expression.subs({m: mu, n: nu, b: 1})
    return sp.lambdify((x, y), value, 'numpy')(cx, cy)


for displacement, closure in ((ux, 1.0), (uy, 0.0), (uz, 1.0)):
    slope = (-cy * on_circle(sp.diff(displacement, x))
             + cx * on_circle(sp.diff(displacement, y)))
    assert abs(2 * np.pi * np.mean(slope) - closure) < 1e-10
for tx, ty in ((sxx, sxy), (sxy, syy), (sxz, syz)):
    line_force = 2 * np.pi * np.mean(cx * on_circle(tx) + cy * on_circle(ty))
    assert abs(line_force) < 1e-9
edge_stress = sp.lambdify((x, b), sxy.subs(y, 0).subs({m: mu, n: nu}), 'numpy')
screw_stress = sp.lambdify((x, b), syz.subs(y, 0).subs({m: mu}), 'numpy')
assert np.isclose(edge_stress(7.0, bp), mu * bp / (2 * np.pi * (1 - nu) * 7))
assert np.isclose(screw_stress(7.0, bp), mu * bp / (2 * np.pi * 7))


def repulsion_from_fields(distance, beta):
    trailing, leading = partials(beta)
    return 1000 * (screw_stress(distance, trailing[0]) * leading[0]
                   + edge_stress(distance, trailing[1]) * leading[1])


angles = np.radians([0, 30, 60, 90])
for beta in angles:
    for energy in (5.0, 15.0, 60.0):
        root = brentq(lambda d: repulsion_from_fields(d, beta) - energy, 0.5, 5000)
        assert np.isclose(root, width_formula(beta, energy), rtol=1e-8)
        assert repulsion_from_fields(0.9 * root, beta) > energy
        assert repulsion_from_fields(1.1 * root, beta) < energy


# --- Stiffness of sinusoidal slip between two elastic half-spaces ---
def stiffness_tensor(s11, s12, s13, s33, s44):
    """Hexagonal tensor with the c axis along y."""
    s66 = (s11 - s12) / 2
    voigt = np.diag([s11, s11, s33, s44, s44, s66])
    voigt[0, 1] = voigt[1, 0] = s12
    voigt[0, 2] = voigt[2, 0] = voigt[1, 2] = voigt[2, 1] = s13
    index = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
    tensor = voigt[index[:, :, None, None], index[None, None, :, :]]
    order = [0, 2, 1]
    return tensor[np.ix_(order, order, order, order)]


def slip_stiffness(tensor):
    """K in traction = -(K/2) |wave number| slip, from decaying solutions."""
    c = tensor / 100
    q, r, t = c[:, 0, :, 0], c[:, 0, :, 1], c[:, 1, :, 1]
    ti = np.linalg.inv(t)
    system = np.block([[-1j * ti @ r.T, ti],
                       [q - r @ ti @ r.T, -1j * r @ ti]])
    compliance = []
    for side in ('lhp', 'rhp'):
        _, vectors, count = schur(system, output='complex', sort=side)
        assert count == 3
        compliance.append(vectors[:3, :3] @ np.linalg.inv(vectors[3:, :3]))
    return -200 * np.linalg.inv(compliance[0] - compliance[1])


lame = 2 * mu * nu / (1 - 2 * nu)
isotropic = stiffness_tensor(lame + 2 * mu, lame, lame, lame + 2 * mu, mu)
expected = np.diag([mu / (1 - nu), mu / (1 - nu), mu])
assert np.allclose(slip_stiffness(isotropic), expected, atol=1e-4)

hexagonal = stiffness_tensor(c11, c12, c13, c33, c44)
k_hex = slip_stiffness(hexagonal)
ke_hex, ks_hex = k_hex[0, 0].real, k_hex[2, 2].real
c66 = (c11 - c12) / 2
cbar = np.sqrt(c11 * c33)
assert np.isclose(ks_hex, np.sqrt(c44 * c66), rtol=1e-6)
assert np.isclose(ke_hex, (cbar + c13) * np.sqrt(
    c44 * (cbar - c13) / (c33 * (cbar + c13 + 2 * c44))), rtol=1e-6)
turn = np.radians(20)
rot = np.array([[np.cos(turn), 0, np.sin(turn)], [0, 1, 0],
                [-np.sin(turn), 0, np.cos(turn)]])
turned = np.einsum('ai,bj,ck,dl,ijkl->abcd', rot, rot, rot, rot, hexagonal)
assert np.allclose(slip_stiffness(turned), k_hex, atol=1e-4)

# Orientation averages show whether the isotropic parameters are suitable
trace_a = np.einsum('iijj', hexagonal)
trace_b = np.einsum('ijij', hexagonal)
bulk_avg, shear_avg = trace_a / 9, (3 * trace_b - trace_a) / 30
nu_avg = (3 * bulk_avg - 2 * shear_avg) / (2 * (3 * bulk_avg + shear_avg))
assert abs(shear_avg / mu - 1) < 0.03 and abs(nu_avg - nu) < 0.01

# --- Screw case and sizes of neglected effects ---
d0 = width_formula(0.0, gamma)
A = repulsion_constant(mu, mu / (1 - nu), 0.0)
assert np.isclose(A, 20 * repulsion_from_fields(20.0, 0.0))
d_hex = repulsion_constant(ks_hex, ke_hex, 0.0) / gamma
d_hex_edge = repulsion_constant(ks_hex, ke_hex, np.pi / 2) / gamma

# Rigid spread cores, elastic part only (glide-plane misfit energy left out):
# sum the slip modes and compare with the closed width
core = 0.2


def spread_width(energy):
    bare = A / energy
    return (bare + np.sqrt(bare**2 - 16 * core**2)) / 2


def spread_force(distance):
    integral = quad(lambda k: np.sin(k * distance) * np.exp(-2 * core * k),
                    0, 80, limit=300)[0]
    return A * integral


high_gamma = 300.0
spread_root = brentq(lambda d: spread_force(d) - high_gamma, 2 * core, 6)
assert np.isclose(spread_root, spread_width(high_gamma), rtol=1e-6)
gamma_limit = A / (4 * core)
peak = minimize_scalar(lambda d: -spread_force(d), bounds=(0.1, 3), method='bounded')
assert np.isclose(-peak.fun, gamma_limit, rtol=1e-6)

# Applied stress perpendicular to total slip: both partials must balance
stress = 20.0
d_stress = A / (gamma - stress * bp / 2)
trail, lead = partials(0.0)
direction = np.array([0.0, np.sign(lead[1])])
pair_force = repulsion_from_fields(d_stress, 0.0)
assert abs(pair_force - gamma + stress * direction @ lead) < 1e-9
assert abs(-pair_force + gamma + stress * direction @ trail) < 1e-9

# Lattice friction: relax from narrow and wide starting ribbons
friction = 20.0
locked = [d0 / (1 + friction * bp / gamma), d0 / (1 - friction * bp / gamma)]
for start, end in zip((15.0, 100.0), locked):
    distance = start
    for _ in range(12000):
        drive = A / distance - gamma
        distance += 0.05 * np.sign(drive) * max(abs(drive) - friction * bp, 0)
    assert np.isclose(distance, end, rtol=1e-5)

# Thermal spread of a rigid segment from its Boltzmann distribution
temperature, segment = 500.0, 100.0
kt = const.k * temperature * 1e21
thermal = np.sqrt(kt * d0 / (gamma * segment))
grid = np.linspace(d0 - 12 * thermal, d0 + 12 * thermal, 20001)
energy_grid = segment * (gamma * grid - A * np.log(grid))
weight = np.exp(-(energy_grid - energy_grid.min()) / kt)
weight /= weight.sum()
mean = weight @ grid
assert np.isclose(np.sqrt(weight @ (grid - mean)**2), thermal, rtol=0.01)

# Electron capture: planar depletion on both sides of the fault
depth_ev, permittivity = 0.2, 10 * const.epsilon_0
nodes, node_weights = np.polynomial.legendre.leggauss(8)
electronic = []
for donors_cm3 in (1e18, 1e19):
    donors = donors_cm3 * 1e6

    def capture_energy(sheet):
        """Free-energy change in mJ/m2; sheet density in 1e16 per m2."""
        density = sheet * 1e16
        depletion = density / (2 * donors)
        position = depletion * (nodes + 1) / 2
        field = const.e * donors * (depletion - position) / permittivity
        field_energy = permittivity * np.sum(node_weights * field**2) * depletion / 2
        return 1000 * (field_energy - density * depth_ev * const.e)

    optimum = minimize_scalar(capture_energy, bounds=(0.01, 100), method='bounded')
    density = np.sqrt(8 * permittivity * donors * depth_ev / const.e)
    gain = 1000 * 2 / 3 * density * depth_ev * const.e
    assert np.isclose(-optimum.fun, gain, rtol=1e-6)
    assert np.isclose(optimum.x * 1e16, density, rtol=1e-3)
    electronic.append((donors_cm3, density * 1e-4, gain, A / (gamma - gain)))
cancel_density = gamma * 1e-3 / (depth_ev * const.e) * 1e-4

print(f"Lattice constant a = {a:.2f} nm")
print(f"Partial slip length = {bp:.4f} nm")
print(f"Shear modulus = {mu:.0f} GPa; Poisson ratio = {nu:.2f}")
print(f"Edge stiffness mu/(1-nu) = {mu/(1-nu):.1f} GPa")
print(f"Fault energy = {gamma:.1f} mJ/m2")
print(f"Screw repulsion constant A = {A:.1f} pN")
for beta in angles:
    print(f"Width at beta {np.degrees(beta):.0f} deg = "
          f"{width_formula(beta, gamma):.2f} nm")
print(f"Main screw width converted = {10*d0:.1f} angstrom")
for energy in (5.0, 10.0, 30.0, 60.0):
    print(f"Screw width at fault energy {energy:.0f} mJ/m2 = "
          f"{width_formula(0.0, energy):.2f} nm")
print(f"Rough C11, C12, C13, C33, C44 = {c11:.0f}, {c12:.0f}, "
      f"{c13:.0f}, {c33:.0f}, {c44:.0f} GPa")
print(f"Orientation-average shear modulus = {shear_avg:.1f} GPa")
print(f"Orientation-average Poisson ratio = {nu_avg:.3f}")
print(f"Hexagonal screw stiffness = {ks_hex:.1f} GPa")
print(f"Hexagonal edge stiffness = {ke_hex:.1f} GPa")
print(f"Hexagonal screw width = {d_hex:.2f} nm")
print(f"Screw change from anisotropy = {100*(d_hex/d0-1):.1f} percent")
print(f"Hexagonal edge-dislocation width = {d_hex_edge:.2f} nm")
print(f"Assumed core half-width = {core:.2f} nm")
print(f"Elastic part of core correction to screw width = {spread_width(gamma)-d0:.4f} nm")
print(f"Point-core width at {high_gamma:.0f} mJ/m2 = {A/high_gamma:.3f} nm")
print(f"Spread-core width (elastic part only) at {high_gamma:.0f} mJ/m2 = {spread_root:.3f} nm")
print(f"Largest elastic repulsion between rigid spread cores = {gamma_limit:.0f} mJ/m2")
print(f"Example widening stress = {stress:.0f} MPa")
print(f"Width under widening stress = {d_stress:.2f} nm")
print(f"Widening stress that removes equilibrium = {2*gamma/bp:.0f} MPa")
print(f"Example friction stress = {friction:.0f} MPa")
print(f"Friction-locked widths = {locked[0]:.2f} to {locked[1]:.2f} nm")
print(f"Friction stress that removes upper limit = {gamma/bp:.0f} MPa")
print(f"Temperature = {temperature:.0f} K; segment length = {segment:.0f} nm")
print(f"Thermal rms width fluctuation = {thermal:.3f} nm")
print(f"Assumed electron well depth = {depth_ev:.2f} eV")
print(f"Assumed relative permittivity = {permittivity/const.epsilon_0:.0f}")
for donors_cm3, density_cm2, gain, new_width in electronic:
    print(f"Donors {donors_cm3:.0e} cm^-3: captured density = {density_cm2:.2e} cm^-2")
    print(f"  fault-energy reduction = {gain:.2f} mJ/m2; width = {new_width:.2f} nm")
print(f"Neutralised electron density cancelling gamma if band filling is neglected = {cancel_density:.2e} cm^-2")
print("no test failed")
```

Printed output:

```
Lattice constant a = 0.31 nm
Partial slip length = 0.1790 nm
Shear modulus = 190 GPa; Poisson ratio = 0.16
Edge stiffness mu/(1-nu) = 226.2 GPa
Fault energy = 15.0 mJ/m2
Screw repulsion constant A = 438.2 pN
Width at beta 0 deg = 29.21 nm
Width at beta 30 deg = 32.29 nm
Width at beta 60 deg = 38.44 nm
Width at beta 90 deg = 41.51 nm
Main screw width converted = 292.1 angstrom
Screw width at fault energy 5 mJ/m2 = 87.64 nm
Screw width at fault energy 10 mJ/m2 = 43.82 nm
Screw width at fault energy 30 mJ/m2 = 14.61 nm
Screw width at fault energy 60 mJ/m2 = 7.30 nm
Rough C11, C12, C13, C33, C44 = 500, 110, 50, 550, 160 GPa
Orientation-average shear modulus = 192.3 GPa
Orientation-average Poisson ratio = 0.160
Hexagonal screw stiffness = 176.6 GPa
Hexagonal edge stiffness = 225.6 GPa
Hexagonal screw width = 25.85 nm
Screw change from anisotropy = -11.5 percent
Hexagonal edge-dislocation width = 42.51 nm
Assumed core half-width = 0.20 nm
Elastic part of core correction to screw width = -0.0055 nm
Point-core width at 300 mJ/m2 = 1.461 nm
Spread-core width (elastic part only) at 300 mJ/m2 = 1.341 nm
Largest elastic repulsion between rigid spread cores = 548 mJ/m2
Example widening stress = 20 MPa
Width under widening stress = 33.17 nm
Widening stress that removes equilibrium = 168 MPa
Example friction stress = 20 MPa
Friction-locked widths = 23.59 to 38.37 nm
Friction stress that removes upper limit = 84 MPa
Temperature = 500 K; segment length = 100 nm
Thermal rms width fluctuation = 0.367 nm
Assumed electron well depth = 0.20 eV
Assumed relative permittivity = 10
Donors 1e+18 cm^-3: captured density = 2.97e+12 cm^-2
  fault-energy reduction = 0.64 mJ/m2; width = 30.51 nm
Donors 1e+19 cm^-3: captured density = 9.40e+12 cm^-2
  fault-energy reduction = 2.01 mJ/m2; width = 33.73 nm
Neutralised electron density cancelling gamma if band filling is neglected = 4.68e+13 cm^-2
no test failed
```
